# Null-collision Monte Carlo for hot oxide electrons, with energy and momentum balances: verification in Python

```python
"""Null-collision Monte Carlo for field-heated electrons in an oxide.
Result under test: in the steady state the field power F*<v_z> equals the
phonon loss sum w*<G_em - G_abs>, and F equals <m*v_z*G_m>.
F: force on an electron (eV/nm); w: phonon energy (eV); v: velocity (nm/fs);
G_em, G_abs: emission and absorption rates; G_m: momentum-loss rate (1/fs).
Two polar modes, one nonpolar mode and elastic scattering; parabolic band.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import spsolve

HBAR = sc.hbar / sc.e * 1e15                       # eV fs
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # eV nm
M0 = sc.m_e / sc.e * 1e12                          # eV fs^2/nm^2
KB = sc.k / sc.e                                  # eV/K
MASS_RATIO = 0.5
MASS = MASS_RATIO * M0
FIELD = 0.8                                       # eV/nm
TEMP = 300.0
POLAR = [(0.063, 3.0, 3.9), (0.153, 2.2, 3.0)]     # w, eps above, eps below
W_NONPOLAR = 0.060
PATH_OPT, PATH_EL = 1.2, 0.8                      # nm
SHIFT = np.array([-0.063, 0.063, -0.153, 0.153,
                  -W_NONPOLAR, W_NONPOLAR, 0.0])  # electron energy change
START_ENERGY = 0.1
PLANES = (2.0, 5.0, 10.0)
BIN = 2.0                                        # fs
NBIN = 75


def bose(w, temp):
    return 1 / np.expm1(w / (KB * temp))


def scattering(energy, temp=TEMP, mass=MASS, path_el=PATH_EL):
    """Rates and momentum-loss rates of the seven channels."""
    energy = np.asarray(energy, float)
    v = np.sqrt(2 * energy / mass)
    k = np.sqrt(energy)
    rates, mom = [], []
    for w, eps_hi, eps_lo in POLAR:
        for sign in (-1, 1):
            occ = bose(w, temp) + (sign < 0)
            final = energy + sign * w
            allowed = final > 0
            kf = np.sqrt(np.where(allowed, final, 0.0))
            log = np.where(allowed, np.log((k + kf) / np.abs(k - kf)), 0.0)
            pref = COUL * (1 / eps_hi - 1 / eps_lo) * w / HBAR**2 / v * occ
            rates.append(pref * log)
            mom.append(pref * (-sign * w * log / (2 * energy) + kf / k))
    # Short-range golden-rule rates scale as mass squared times velocity;
    # quasi-elastic acoustic scattering also scales with temperature.
    scale = (mass / MASS)**2
    for sign in (-1, 1):
        occ = bose(W_NONPOLAR, temp) + (sign < 0)
        final = np.maximum(energy + sign * W_NONPOLAR, 0)
        r = scale * occ * np.sqrt(2 * final / mass) / PATH_OPT
        rates.append(r)
        mom.append(r)
    r = scale * (temp / TEMP) * v / path_el
    rates.append(r)
    mom.append(r)
    return np.array(rates), np.array(mom)


def make_tables(cap, path_el=PATH_EL):
    """Rate tables with 1 meV cells, so phonon thresholds are cell edges."""
    cell = 0.001
    energy = (np.arange(int(round(cap / cell))) + 0.5) * cell
    r, m = scattering(energy, path_el=path_el)
    total = r.sum(0)
    return dict(cell=cell, cum=np.cumsum(r, axis=0).T.copy(), total=total,
                mom=m.sum(0), loss=-SHIFT @ r, g0=1.01 * total.max())


def isotropic(energy, rng):
    n = len(energy)
    c = rng.uniform(-1, 1, n)
    phi = rng.uniform(0, 2 * np.pi, n)
    s = np.sqrt(1 - c * c)
    return np.sqrt(2 * energy / MASS) * np.array(
        [s * np.cos(phi), s * np.sin(phi), c])


def simulate(force, tab, velocity, steps, discard, seed, polar_iso=False):
    rng = np.random.default_rng(seed)
    vx, vy, vz = [a.copy() for a in velocity]
    n = len(vx)
    t, z, lost = np.zeros(n), np.zeros(n), np.zeros(n)
    first = np.full(n, np.nan)
    passage = np.full((len(PLANES), n), np.nan)
    bins = np.zeros((4, NBIN + 1))
    sums = np.zeros((4, n))
    samples, top = [], 0.0
    acc = force / MASS
    for step in range(steps):
        if step == discard:
            t0, z0, lost0 = t.copy(), z.copy(), lost.copy()
            e0 = 0.5 * MASS * (vx**2 + vy**2 + vz**2)
        dt = rng.exponential(1 / tab["g0"], n)
        z += vz * dt + 0.5 * acc * dt * dt
        vz += acc * dt
        t += dt
        energy = 0.5 * MASS * (vx * vx + vy * vy + vz * vz)
        top = max(top, energy.max())
        idx = (energy / tab["cell"]).astype(int)
        assert idx.max() < len(tab["total"]), "null-collision bound exceeded"
        loss = tab["loss"][idx]
        if step < discard:
            b = np.minimum((t / BIN).astype(int), NBIN)
            bins[0] += np.bincount(b, minlength=NBIN + 1)
            for row, q in enumerate((energy, vz, loss), 1):
                bins[row] += np.bincount(b, weights=q, minlength=NBIN + 1)
            for p, plane in enumerate(PLANES):
                new = np.flatnonzero((z > plane) & np.isnan(passage[p]))
                passage[p, new] = energy[new] - force * (z[new] - plane)
        else:
            sums[0] += energy
            sums[1] += vz
            sums[2] += loss
            sums[3] += MASS * vz * tab["mom"][idx]
            if step % 25 == 0:
                samples.append(energy.copy())
        u = rng.random(n) * tab["g0"]
        hit = np.flatnonzero(u < tab["total"][idx])
        if len(hit) == 0:
            continue
        new = hit[np.isnan(first[hit])]
        first[new] = t[new]
        channel = (u[hit, None] >= tab["cum"][idx[hit]]).sum(1)
        channel = np.minimum(channel, 6)
        ei = energy[hit]
        ef = np.maximum(ei + SHIFT[channel], 1e-12)
        lost[hit] -= SHIFT[channel]
        r = rng.random(len(hit))
        cos = 2 * r - 1
        if not polar_iso:
            p = np.flatnonzero(channel < 4)
            k, kf = np.sqrt(ei[p]), np.sqrt(ef[p])
            qmin = np.abs(k - kf)
            q = qmin * ((k + kf) / qmin)**r[p]
            cos[p] = (k * k + kf * kf - q * q) / (2 * k * kf)
        cos = np.clip(cos, -1, 1)
        sin = np.sqrt(1 - cos * cos)
        phi = 2 * np.pi * rng.random(len(hit))
        a, b = sin * np.cos(phi), sin * np.sin(phi)
        speed = np.sqrt(2 * ei / MASS)
        ux, uy, uz = vx[hit] / speed, vy[hit] / speed, vz[hit] / speed
        s = np.maximum(np.hypot(ux, uy), 1e-14)
        vf = np.sqrt(2 * ef / MASS)
        vx[hit] = vf * (ux * cos + a * ux * uz / s - b * uy / s)
        vy[hit] = vf * (uy * cos + a * uy * uz / s + b * ux / s)
        vz[hit] = vf * (uz * cos - a * s)
    out = dict(first=first, passage=passage, bins=bins, top=top)
    if discard < steps:
        e1 = 0.5 * MASS * (vx**2 + vy**2 + vz**2)
        span = t - t0
        sums /= steps - discard
        out.update(energy=sums[0], vz_event=sums[1], loss=sums[2],
                   force=sums[3], drift=(z - z0) / span,
                   ledger_loss=(lost - lost0) / span, span=span.mean(),
                   ledger=force * (z - z0) - (lost - lost0) - (e1 - e0),
                   samples=np.concatenate(samples))
    return out


def stat(x):
    return x.mean(), x.std(ddof=1) / np.sqrt(len(x))


def agrees(x, target=0.0, sigmas=4.5):
    mean, err = stat(x)
    return abs(mean - target) < sigmas * err


def two_term(force, temp=TEMP, mass=MASS):
    """Deterministic isotropic-plus-first-harmonic Boltzmann solution."""
    h, n = 0.01, 5000
    centre = (np.arange(n) + 0.5) * h
    edge = np.arange(1, n) * h
    rate, _ = scattering(centre, temp, mass)
    gm = scattering(edge, temp, mass)[1].sum(0)
    diff = np.sqrt(edge) * force**2 * (2 * edge / mass) / (3 * gm) / h
    j = np.arange(1, n)
    rows, cols = [np.array([0]), j, j], [np.array([0]), j - 1, j]
    vals = [np.array([1.0]), diff, -diff]
    for c in range(6):
        width = abs(SHIFT[c]) / h
        full = int(width + 1e-9)
        weight = np.sqrt(centre) * rate[c] * h
        for s in range(full + 1):
            part = 1.0 if s < full else width - full
            if part < 1e-8:
                continue
            col = j + s if SHIFT[c] < 0 else j - 1 - s
            ok = (col >= 0) & (col < n)
            rows.append(j[ok])
            cols.append(col[ok])
            vals.append(np.sign(SHIFT[c]) * part * weight[col[ok]])
    mat = csc_matrix((np.concatenate(vals),
                      (np.concatenate(rows), np.concatenate(cols))), (n, n))
    rhs = np.zeros(n)
    rhs[0] = 1
    prob = np.sqrt(centre) * spsolve(mat, rhs)
    prob /= prob.sum()
    assert prob.min() > -1e-7
    return prob @ centre, prob @ (-SHIFT @ rate) / force


# Polar rates: angular golden-rule integral against the closed forms.
for e_test in (0.3, 1.0, 3.0):
    r_test, m_test = scattering(e_test)
    for ch in range(4):
        w, eps_hi, eps_lo = POLAR[ch // 2]
        ef = e_test + SHIFT[ch]
        k = np.sqrt(2 * MASS * e_test) / HBAR
        kf = np.sqrt(2 * MASS * ef) / HBAR
        occ = bose(w, TEMP) + (SHIFT[ch] < 0)
        strength = 2 * np.pi * COUL * w * (1 / eps_hi - 1 / eps_lo) * occ
        density = kf**2 / (4 * np.pi**2 * HBAR * np.sqrt(2 * ef / MASS))
        front = 2 * np.pi / HBAR * density * strength
        g = quad(lambda c: front / (k*k + kf*kf - 2*k*kf*c), -1, 1)[0]
        gm = quad(lambda c: front * (1 - kf*c/k)
                  / (k*k + kf*kf - 2*k*kf*c), -1, 1)[0]
        assert np.isclose(g, r_test[ch], rtol=1e-6)
        assert np.isclose(gm, m_test[ch], rtol=1e-6)

tab = make_tables(50.0)

# First real collision of slow electrons launched against the force.
slow = np.sqrt(2 * START_ENERGY / MASS)
launch = np.array([np.full(20000, 1e-3 * slow), np.zeros(20000),
                   np.full(20000, -slow)])
flight = simulate(FIELD, tab, launch, 350, 350, 11)["first"]
assert np.isfinite(flight).all()
tt = np.linspace(0, 30, 30001)
et = 0.5 * MASS * ((-slow + FIELD / MASS * tt)**2 + (1e-3 * slow)**2)
survival = np.exp(-cumulative_trapezoid(scattering(et)[0].sum(0), tt,
                                        initial=0))
flight_exact = trapezoid(survival, tt)
assert agrees(flight, flight_exact)
assert agrees((flight > 1.0).astype(float), np.interp(1.0, tt, survival))

# At zero field the Maxwell distribution must be stationary.
rng = np.random.default_rng(5)
thermal = isotropic(rng.gamma(1.5, KB * TEMP, 20000), rng)
eq = simulate(0.0, make_tables(1.5), thermal, 800, 400, 12)
assert agrees(eq["energy"], 1.5 * KB * TEMP)
assert agrees(eq["loss"])

# Main run, from cold isotropic electrons to the steady state.
N = 4000
start = isotropic(np.full(N, START_ENERGY), rng)
main = simulate(FIELD, tab, start, 10600, 5000, 13)
power = FIELD * main["drift"]
assert np.abs(main["ledger"]).max() < 1e-6
assert agrees(main["vz_event"] - main["drift"])
assert agrees(main["ledger_loss"] - main["loss"])
assert agrees(power - main["loss"])
assert agrees(main["force"], FIELD)
e_mean, e_err = stat(main["energy"])
v_mean, v_err = stat(main["drift"])

# During heating, power minus loss must equal the growth of mean energy.
count = main["bins"][0, :NBIN]
e_t, v_t, loss_t = main["bins"][1:, :NBIN] / count
nb = 10
surplus = BIN * np.sum(FIELD * v_t[:nb] - loss_t[:nb])
growth = 0.5 * (e_t[nb - 1] + e_t[nb]) - START_ENERGY
assert abs(surplus - growth) < 0.05
assert growth > 0.2
t90 = (np.argmax(e_t > 0.9 * e_mean) + 0.5) * BIN
assert e_t.max() > 0.9 * e_mean
assert np.isnan(main["passage"]).mean(axis=1).max() < 0.02
plane_energy = np.nanmean(main["passage"], axis=1)

# Wrong polar angles: energy still balances, momentum does not.
bad = simulate(FIELD, tab, start, 9000, 4000, 14, polar_iso=True)
assert agrees(FIELD * bad["drift"] - bad["loss"])
bad_force, bad_err = stat(bad["force"])
assert FIELD - bad_force > 5 * bad_err

# More elastic scattering must cool the electrons.
cool = simulate(FIELD, make_tables(50.0, PATH_EL / 2), start, 7000, 3500, 15)
cool_mean, cool_err = stat(cool["energy"])
assert cool_mean < e_mean - 5 * np.hypot(cool_err, e_err)

# Two-term solution: dropped harmonics are of order (3*v_drift/v)^2.
e_two, v_two = two_term(FIELD)
assert abs(e_two / e_mean - 1) < 0.12
assert abs(v_two / v_mean - 1) < 0.12
sweep = [(f, *two_term(f)) for f in (0.6, 0.8, 1.0)]
assert sweep[0][1] < sweep[1][1] < sweep[2][1]
e_hot = two_term(FIELD, temp=400.0)[0]
e_heavy = two_term(FIELD, mass=0.6 * M0)[0]

grid = np.linspace(0.07, 20, 20000)
rg, _ = scattering(grid)
polar_drag = (-SHIFT[:4] @ rg[:4]) / np.sqrt(2 * grid / MASS)
peak = np.argmax(polar_drag)
assert 0 < peak < len(grid) - 1 and polar_drag[-1] < 0.5 * polar_drag[peak]
sample = main["samples"]
g_real = tab["total"][(sample / tab["cell"]).astype(int)].mean()
LATTICE, PAIR, CURRENT = 0.5, 9.0, 1.0            # nm, eV, A/cm^2
e_zone = (HBAR * np.pi / LATTICE)**2 / (2 * MASS)
density = CURRENT / (sc.e * v_mean * 1e8)

print(f"field {FIELD*10:.1f} MV/cm = {FIELD:.2f} V/nm; lattice {TEMP:.0f} K")
print(f"mass {MASS_RATIO:.2f} m0; start energy {START_ENERGY:.2f} eV")
for w, hi, lo in POLAR:
    print(f"polar mode {w*1e3:.0f} meV; permittivities {hi:.1f}, {lo:.1f}")
print(f"nonpolar mode {W_NONPOLAR*1e3:.0f} meV; path {PATH_OPT:.1f} nm")
print(f"elastic path {PATH_EL:.1f} nm")
print(f"largest polar loss per path {polar_drag[peak]*10:.3f} MV/cm")
print(f"  at electron energy {grid[peak]:.3f} eV")
print(f"null-collision event rate {tab['g0']:.3f} 1/fs")
print(f"mean real collision rate {g_real:.3f} 1/fs")
print(f"real fraction of events {g_real/tab['g0']:.3f}")
print(f"rate-table cap 50 eV; highest energy met {main['top']:.1f} eV")
print(f"first flight: MC {flight.mean():.4f}, integral {flight_exact:.4f} fs")
print(f"  inverse of starting rate "
      f"{1/scattering(START_ENERGY)[0].sum():.4f} fs")
print(f"zero field: MC energy {eq['energy'].mean()*1e3:.2f} meV")
print(f"  Maxwell value {1.5*KB*TEMP*1e3:.2f} meV")
print(f"electrons {N}; measured time {main['span']:.1f} fs each")
print(f"mean energy {e_mean:.3f} +- {e_err:.3f} eV")
print(f"drift velocity {v_mean*1e8:.3e} +- {v_err*1e8:.1e} cm/s")
print(f"field power {power.mean()*1e3:.2f} meV/fs")
print(f"phonon loss from rates {main['loss'].mean()*1e3:.2f} meV/fs")
print(f"phonon loss from counts {main['ledger_loss'].mean()*1e3:.2f} meV/fs")
d, de = stat(power - main["loss"])
print(f"power minus rate loss {d*1e3:.2f} +- {de*1e3:.2f} meV/fs")
print(f"largest ledger error {np.abs(main['ledger']).max():.1e} eV")
p, pe = stat(main["force"])
print(f"momentum-loss force {p:.4f} +- {pe:.4f} eV/nm")
print(f"heating, first {nb*BIN:.0f} fs: surplus work {surplus:.3f} eV")
print(f"  growth of mean energy {growth:.3f} eV")
print(f"first bin above 90 percent of steady energy: {t90:.0f} fs")
for plane, ep in zip(PLANES, plane_energy):
    print(f"mean first-passage energy at {plane:.0f} nm: {ep:.3f} eV")
print(f"wrong angles: power {FIELD*bad['drift'].mean()*1e3:.2f} meV/fs")
print(f"  rate loss {bad['loss'].mean()*1e3:.2f} meV/fs")
d, de = stat(FIELD * bad["drift"] - bad["loss"])
print(f"  power minus loss {d*1e3:.2f} +- {de*1e3:.2f} meV/fs")
print(f"  momentum-loss force {bad_force:.4f} +- {bad_err:.4f} eV/nm")
print(f"elastic path halved: energy {cool_mean:.3f} +- {cool_err:.3f} eV")
for f, e, v in sweep:
    print(f"two-term {f*10:.0f} MV/cm: {e:.3f} eV, {v*1e8:.3e} cm/s")
print(f"two-term at 400 K: {e_hot:.3f} eV")
print(f"two-term with mass 0.6 m0: {e_heavy:.3f} eV")
print(f"collision broadening hbar*rate {HBAR*g_real:.3f} eV")
print(f"parabolic energy at zone edge, period {LATTICE} nm: {e_zone:.2f} eV")
print(f"fraction above zone-edge energy {np.mean(sample>e_zone):.4f}")
print(f"fraction above rough {PAIR:.0f} eV pair threshold "
      f"{np.mean(sample>PAIR):.4f}")
print(f"density at {CURRENT:.0f} A/cm2: {density:.2e} 1/cm3")
print("checks complete")
```

Running it gives:

```
field 8.0 MV/cm = 0.80 V/nm; lattice 300 K
mass 0.50 m0; start energy 0.10 eV
polar mode 63 meV; permittivities 3.0, 3.9
polar mode 153 meV; permittivities 2.2, 3.0
nonpolar mode 60 meV; path 1.2 nm
elastic path 0.8 nm
largest polar loss per path 0.932 MV/cm
  at electron energy 0.249 eV
null-collision event rate 13.666 1/fs
mean real collision rate 2.575 1/fs
real fraction of events 0.188
rate-table cap 50 eV; highest energy met 24.7 eV
first flight: MC 2.0255, integral 2.0288 fs
  inverse of starting rate 1.6021 fs
zero field: MC energy 38.81 meV
  Maxwell value 38.78 meV
electrons 4000; measured time 409.7 fs each
mean energy 1.844 +- 0.011 eV
drift velocity 1.050e+07 +- 2.1e+04 cm/s
field power 83.96 meV/fs
phonon loss from rates 83.98 meV/fs
phonon loss from counts 84.00 meV/fs
power minus rate loss -0.02 +- 0.12 meV/fs
largest ledger error 1.9e-12 eV
momentum-loss force 0.7981 +- 0.0035 eV/nm
heating, first 20 fs: surplus work 1.084 eV
  growth of mean energy 1.084 eV
first bin above 90 percent of steady energy: 57 fs
mean first-passage energy at 2 nm: 1.036 eV
mean first-passage energy at 5 nm: 1.810 eV
mean first-passage energy at 10 nm: 2.479 eV
wrong angles: power 81.30 meV/fs
  rate loss 81.33 meV/fs
  power minus loss -0.03 +- 0.12 meV/fs
  momentum-loss force 0.7455 +- 0.0036 eV/nm
elastic path halved: energy 1.053 +- 0.008 eV
two-term 6 MV/cm: 0.866 eV, 1.120e+07 cm/s
two-term 8 MV/cm: 1.839 eV, 1.055e+07 cm/s
two-term 10 MV/cm: 3.238 eV, 9.970e+06 cm/s
two-term at 400 K: 1.379 eV
two-term with mass 0.6 m0: 0.798 eV
collision broadening hbar*rate 1.695 eV
parabolic energy at zone edge, period 0.5 nm: 3.01 eV
fraction above zone-edge energy 0.1900
fraction above rough 9 eV pair threshold 0.0065
density at 1 A/cm2: 5.95e+11 1/cm3
checks complete
```
